# Strain-induced pair interactions from Kanzaki forces and the lattice Green function: a numerical check

```python
# Strain-induced pair interaction from Kanzaki forces on a harmonic fcc lattice (eV, Angstrom).
# Under test: U(R) = -(1/N) sum_{k!=0} W(k) e^{ikR}, W = F^+ D^-1 F; V(R)=U(R) for R!=0, Q=-U(0);
# free surface adds -P:S:P/(N v); W(kn) = W0(n)+k^2 W2(n)+..., W0 = n.P Omega(n) P.n / v;
# V(R) -> A/R^3, A = v/(8 pi^2) * ring integral of d^2 W0/d mu^2 at mu = n.Rhat = 0;
# isotropic crystal with P ~ 1: A=0 and V -> A5/R^5, A5 = -v/(8 pi^2) ring integral of d^4 W2/d mu^4.
# Symbols: a cube edge, v cell volume, f1,f2 central springs (1st, 2nd neighbours), g stiffness of
# (g/2)(sum of nearest-bond elongations at a site)^2, F1 radial force on 12 nearest neighbours,
# Fz radial force on the two +-z second neighbours, P dipole tensor, C stiffness, S compliance,
# eta Vegard strain, B(n) = eps0 C eps0 - W0/v coherency energy, F(k) = -i f(k).
import numpy as np, sympy as sp
from scipy import constants, fft
from scipy.special import gammaln
from numpy.polynomial import legendre as leg

a = 4.0; v = a**3/4
A = a/2*np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float); Ainv = np.linalg.inv(A)
NN = [(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, -1, 0), (1, 0, -1), (0, 1, -1)]
SN = [(-1, 1, 1), (1, -1, 1), (1, 1, -1)]
aniso = (2.0, 0.1, 0.03); iso = (2.0, 0.5, 0.03)
F1, Fz = 0.2, 0.3
rng = np.random.default_rng(1)
VO = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
unit = lambda x: np.asarray(x, float)/np.linalg.norm(x, axis=-1, keepdims=True)
def bond(n):
    d = np.array(n) @ A
    return d, d/np.linalg.norm(d)
def cubic(m):
    return (2*m[0]+4*m[1]+32*m[2])/a, (m[0]+32*m[2])/a, m[0]/a
def tensor(c11, c12, c44):
    I = np.eye(3)
    C = c12*np.einsum('ij,kl->ijkl', I, I) + c44*(np.einsum('ik,jl->ijkl', I, I)+np.einsum('il,jk->ijkl', I, I))
    for i in range(3): C[i, i, i, i] = c11
    return C
voigt = lambda C: np.array([[C[p+q] for q in VO] for p in VO])
def dipole(Fn, Fu):
    P = sum(2*Fn*np.outer(bond(n)[1], bond(n)[0]) for n in NN)
    return P + 2*Fu*np.outer(bond(SN[2])[1], bond(SN[2])[0])
def PSP(C, P):
    pv = np.array([P[p] for p in VO]); return pv @ np.linalg.solve(voigt(C), pv)

def fields(th, m):
    D = [[0.0]*3 for _ in range(3)]; w = [0.0]*3
    for n in NN+SN:
        e = bond(n)[1]
        x = sum(n[i]*th[i] for i in range(3) if n[i])
        s = 4*(m[0] if n in NN else m[1])*np.sin(x/2)**2
        for i in range(3):
            if n in NN and e[i] != 0: w[i] = w[i] + 2*e[i]*np.sin(x)
            for j in range(i, 3):
                if e[i]*e[j] != 0: D[i][j] = D[i][j] + e[i]*e[j]*s
    for i in range(3):
        for j in range(i, 3): D[i][j] = D[i][j] + m[2]*w[i]*w[j]
    return D, w, 2*np.sin(th[0]+th[1]-th[2])
def Wk(th, m, forces):
    D, w, wz = fields(th, m)
    c00 = D[1][1]*D[2][2]-D[1][2]**2; c01 = D[0][2]*D[1][2]-D[0][1]*D[2][2]
    c02 = D[0][1]*D[1][2]-D[0][2]*D[1][1]; c11 = D[0][0]*D[2][2]-D[0][2]**2
    c12 = D[0][1]*D[0][2]-D[0][0]*D[1][2]; c22 = D[0][0]*D[1][1]-D[0][1]**2
    det = D[0][0]*c00+D[0][1]*c01+D[0][2]*c02
    out = []
    for Fn, Fu in forces:
        x, y, z = Fn*w[0], Fn*w[1], Fn*w[2]+Fu*wz
        with np.errstate(all='ignore'):
            out.append((c00*x*x+c11*y*y+c22*z*z+2*(c01*x*y+c02*x*z+c12*y*z))/det)
    return out
def W_grid(L, m, forces):
    t = 2*np.pi*np.arange(L)/L; h = L//2+1
    out = [np.empty((L, L, h)) for _ in forces]
    for s in range(0, L, 8):
        r = Wk((t[s:s+8, None, None], t[None, :, None], t[None, None, :h]), m, forces)
        for o, x in zip(out, r): o[s:s+8] = x
    for o in out: o[0, 0, 0] = 0.0
    return out
def W0(n, C, P):
    q = n @ P
    u = np.linalg.solve(np.einsum('ijkl,mj,ml->mik', C, n, n), q[..., None])[..., 0]
    return (q*u).sum(1)/v
def W2(n, m, Fn):
    w1 = w3 = D2 = D4 = 0.0
    for b in NN+SN:
        d, e = bond(b); x = n @ d; f = m[0] if b in NN else m[1]; ee = np.outer(e, e)
        D2 = D2+f*x[:, None, None]**2*ee; D4 = D4-f*x[:, None, None]**4/12*ee
        if b in NN: w1 = w1+2*x[:, None]*e; w3 = w3-x[:, None]**3*e/3
    o = lambda p, q: p[:, :, None]*q[:, None, :]
    D2 = D2+m[2]*o(w1, w1); D4 = D4+m[2]*(o(w1, w3)+o(w3, w1))
    u = np.linalg.solve(D2, Fn*w1[..., None])[..., 0]
    return 2*Fn*(w3*u).sum(1)-np.einsum('mi,mij,mj->m', u, D4, u)

c11, c12, c44 = cubic(aniso); C = tensor(c11, c12, c44); P = dipole(F1, 0.0); p = P[0, 0]
Ci = tensor(*cubic(iso)); Pz = dipole(0.0, Fz)
assert np.allclose(P, 2*np.sqrt(2)*a*F1*np.eye(3), atol=1e-12)

# elastic constants from true bond lengths under homogeneous strain
def strain_energy(e, m):
    G = np.eye(3)+np.array([[e[0], e[5]/2, e[4]/2], [e[5]/2, e[1], e[3]/2], [e[4]/2, e[3]/2, e[2]]])
    dl = lambda n: np.linalg.norm(G @ bond(n)[0])-np.linalg.norm(bond(n)[0])
    l1 = np.array([dl(n) for n in NN]); l2 = np.array([dl(n) for n in SN])
    return m[0]/2*(l1**2).sum()+m[1]/2*(l2**2).sum()+m[2]/2*(2*l1.sum())**2
h = 1e-4; I6 = np.eye(6)
for m, Cm in ((aniso, C), (iso, Ci)):
    H = np.array([[sum(s*t*strain_energy(h*(s*I6[i]+t*I6[j]), m) for s in (1, -1) for t in (1, -1))
                   for j in range(6)] for i in range(6)])/(4*h*h*v)
    assert np.allclose(H, voigt(Cm), atol=1e-6)

# long-wave limits of D and W, cubic and isotropic closed forms
nr = unit(rng.normal(size=(40, 3))); k = 1e-3
D = fields(A @ (k*nr).T, aniso)[0]; K = v*np.einsum('ijkl,mj,ml->mik', C, nr, nr)
for i, j in VO: assert np.allclose(D[i][j]/k**2, K[:, i, j], atol=1e-4)
Delta = c11-c12-2*c44; xi = Delta/c44; n2 = nr**2
gam = n2[:, 0]*n2[:, 1]+n2[:, 0]*n2[:, 2]+n2[:, 1]*n2[:, 2]; dl3 = n2.prod(1)
closed = p*p/v*(1+2*xi*gam+3*xi**2*dl3)/(c11+xi*(c11+c12)*gam+xi**2*(c11+2*c12+c44)*dl3)
assert np.allclose(Wk(A @ (k*nr).T, aniso, [(F1, 0)])[0], closed, rtol=2e-5)
assert np.allclose(W0(nr, C, P), closed, rtol=1e-11)
i11, i12, i44 = cubic(iso); kap = 1/i44-1/i11
Wd, Wu = Wk(A @ (k*nr).T, iso, [(F1, 0), (0, Fz)])
assert np.allclose(Wd, p*p/(v*i11), rtol=2e-5)
assert np.allclose(Wu, Pz[2, 2]**2/v*(n2[:, 2]/i44-kap*n2[:, 2]**2), rtol=2e-5, atol=1e-7)
assert np.allclose((Wk(A @ (0.01*nr).T, aniso, [(F1, 0)])[0]-closed)/1e-4, W2(nr, aniso, F1), atol=3e-4)

# direct real-space relaxation of displacements and homogeneous strain
def real_space(dims, m):
    N = int(np.prod(dims)); rows = {}
    for n in NN+SN:
        d, e = bond(n); E = np.zeros((N, 3*N+6)); nb = np.zeros(N, int)
        for i, s in enumerate(np.ndindex(*dims)):
            j = np.ravel_multi_index(tuple(np.mod(np.add(s, n), dims)), dims); nb[i] = j
            E[i, 3*j:3*j+3] += e; E[i, 3*i:3*i+3] -= e
            E[i, 3*N:] = [e[x]*d[y] for x, y in VO]
        both = E.copy(); both[nb] += E
        rows[n] = (E, both)
    Sm = sum(rows[n][1] for n in NN)
    H = m[2]*Sm.T @ Sm+sum((m[0] if n in NN else m[1])*rows[n][0].T @ rows[n][0] for n in NN+SN)
    assert abs(H[:3*N, 3*N:]).max() < 1e-10
    def relax(c, Fn, Fu, free=True):
        b = (Fn*Sm+Fu*rows[SN[2]][1]).T @ c.ravel(); sl = slice(3, 3*N+6 if free else 3*N)
        x = np.linalg.solve(H[sl, sl], b[sl])
        return -0.5*b[sl] @ x, x[-6:]
    return relax
L = 6; N = L**3; relax = real_space((L, L, L), aniso)
occ = (rng.random((L, L, L)) < 0.3).astype(float); eta = p/(v*(c11+2*c12))
for Fn, Fu in ((F1, 0.0), (0.1, Fz)):
    Wg = W_grid(L, aniso, [(Fn, Fu)])[0]; img = PSP(C, dipole(Fn, Fu))/(N*v)
    Ek = -0.5*(occ*fft.irfftn(Wg*fft.rfftn(occ), s=occ.shape)).sum()
    assert abs(relax(occ, Fn, Fu, False)[0]-Ek) < 1e-9
    assert abs(relax(occ, Fn, Fu)[0]-(Ek-0.5*img*occ.sum()**2)) < 1e-9
    U = -fft.irfftn(Wg, s=occ.shape); one = np.zeros_like(occ); one[0, 0, 0] = 1
    for s in ((1, 0, 0), (1, 1, 5), (2, 1, 3)):
        two = one.copy(); two[s] = 1
        assert abs(relax(two, Fn, Fu)[0]-2*relax(one, Fn, Fu)[0]-(U[s]-img)) < 1e-10
E_rand, eps = relax(occ, F1, 0.0)
assert np.allclose(eps, occ.mean()*eta*np.array([1, 1, 1, 0, 0, 0]), atol=1e-11)

# coherency energy: layer minimisation, Cahn moduli, soft directions, relaxed composition wave
def B(n, Cm): return (PSP(Cm, P)/v-W0(n, Cm, P))/v
def layer(n, Cm):
    M = np.array([[(n[j]*(i == q)+n[i]*(j == q))*(0.5 if i == j else 1.0) for q in range(3)] for i, j in VO])
    R = np.linalg.cholesky(voigt(Cm)).T; e0 = np.linalg.solve(voigt(Cm), [P[q]/v for q in VO])
    r = R @ (M @ np.linalg.lstsq(R @ M, R @ e0, rcond=None)[0]-e0); return r @ r
sym = unit([[1, 0, 0], [1, 1, 0], [1, 1, 1]]); Bs = B(sym, C); W0s = W0(sym, C, P)
assert np.allclose([layer(n, C) for n in nr], B(nr, C), rtol=1e-10)
Y100 = (c11+2*c12)*(c11-c12)/c11; Y111 = 6*c44*(c11+2*c12)/(c11+2*c12+4*c44)
assert abs(layer(sym[0], C)/(2*eta**2*Y100)-1) < 1e-10 and abs(layer(sym[2], C)/(2*eta**2*Y111)-1) < 1e-10
def sphere(nt, nf):
    t, w = leg.leggauss(nt); f = 2*np.pi*(np.arange(nf)+0.5)/nf; s = np.sqrt(1-t*t)
    n = np.stack([np.outer(s, np.cos(f)), np.outer(s, np.sin(f)), np.outer(t, np.ones(nf))], -1)
    return n.reshape(-1, 3), np.repeat(w/(2*nf), nf)
ns, ws = sphere(80, 96)
assert Bs[0] > 0 and B(ns, C).min() >= Bs[0]-1e-14 and B(ns, C).max() <= Bs[2]+1e-14
Cp = tensor(*cubic((2.0, 0.8, 0.03))); assert B(ns, Cp).min() >= B(sym, Cp)[2]-1e-14 > 0
dims = (48, 2, 2); rl = real_space(dims, aniso); Nw = 192; kw = 2*np.pi*np.sqrt(3)/(48*a)
wave = np.cos(2*np.pi*np.arange(48)/48)[:, None, None]*np.ones(dims)
jump = 4*rl(wave, F1, 0)[0]/Nw-2*rl(np.ones(dims), F1, 0)[0]/Nw
assert abs(jump-(v*Bs[2]-kw**2*W2(sym, aniso, F1)[2])) < 3e-5

# continuum tail amplitudes
def ring(fun, R, mu, nf=128):
    R = unit(R); e1 = unit(np.cross(R, [0.3, 0.5, 0.81])); e2 = np.cross(R, e1)
    f = 2*np.pi*np.arange(nf)/nf; pl = np.cos(f)[:, None]*e1+np.sin(f)[:, None]*e2
    n = mu[:, None, None]*R+np.sqrt(1-mu**2)[:, None, None]*pl
    return 2*np.pi*fun(n.reshape(-1, 3)).reshape(len(mu), nf).mean(1)
def coeffs(fun, R, lmax=48):
    t, w = leg.leggauss(80)
    return (np.arange(lmax+1)+0.5)*(leg.legvander(t, lmax).T @ (w*ring(fun, R, t)))
def A_ring(fun, R, nf=128, h=1e-3):
    b = ring(fun, R, np.array([-h, 0, h]), nf); return v/(8*np.pi**2)*(b[0]-2*b[1]+b[2])/h**2
def A_harm(fun, R):
    l = np.arange(2, 49, 2); b = coeffs(fun, R)[l]/(2*np.pi)
    return -v*np.sum(b*(-1.0)**(l//2)*2*np.sqrt(np.pi)*np.exp(gammaln((l+3)/2)-gammaln(l/2)))/(2*np.pi**2)
A5 = lambda fun, R: -v/(8*np.pi**2)*leg.legval(0.0, leg.legder(coeffs(fun, R, 16), 4))
weak = lambda R, d, c: 15*p*p*d*((unit(R)**4).sum()-0.6)/(8*np.pi*c*c)
fa = lambda n: W0(n, C, P)
rays = {'100': ((1, 0, 0), (6, 8, 10, 12)), '110': ((.5, .5, 0), (8, 11, 14, 17)),
        '111': ((1, 1, 1), (4, 5, 6, 7)), '211': ((1, .5, .5), (5, 6, 8, 10)),
        '001': ((0, 0, 1), (6, 8, 10, 12)), '101': ((.5, 0, .5), (8, 11, 14, 17))}
Aa = {q: A_ring(fa, rays[q][0]) for q in rays}; big = max(abs(x) for x in Aa.values())
for q in rays: assert abs(Aa[q]-A_harm(fa, rays[q][0])) < 1e-4*big
nd, wd = sphere(24, 48); meanA = sum(w*A_ring(fa, n, 64) for n, w in zip(nd, wd))
assert abs(meanA) < 1e-5*big
Cw = tensor(1.739, 0.74, 0.5)
for R in sym: assert abs(A_ring(lambda n: W0(n, Cw, P), R)/weak(R, -1e-3, 1.739)-1) < 1e-2
X, Y, Z = sp.symbols('x y z', real=True); r = sp.sqrt(X**2+Y**2+Z**2)
kelvin = sp.lambdify((X, Y, Z), sp.diff(1/(4*sp.pi*i44*r)-kap*sp.diff(r, Z, 2)/(8*sp.pi), Z, 2))

# lattice sums, with finite-cell terms in L^-3 and L^-5 eliminated
sizes = np.array([96, 128, 160]); sc = sizes/160.0
rw = np.linalg.solve(np.array([sc**0, sc**-3, sc**-5]), [1, 0, 0])
shells = [(0, 0, 0), (.5, .5, 0), (1, 0, 0), (1, .5, .5), (1, 1, 0)]
pts = np.array(shells+[np.array(d)*j for d, ms in rays.values() for j in ms], float)
index = lambda R: np.rint(R*a @ Ainv).astype(int)
windows = []
for sig in ((3.0, 3.0, 3.0), (2.5, 2.5, 7.5)):
    hh = np.stack(np.meshgrid(*[np.arange(-int(10*s), int(10*s)+1) for s in sig], indexing='ij'), -1).reshape(-1, 3)
    hh = hh[hh.sum(1) % 2 == 0]/2.0
    windows.append((np.array(sig), index(hh), np.exp(-0.5*((hh/sig)**2).sum(1))))
Ua = Ud = Uu = 0.0; wsum = np.zeros(2)
for L, w in zip(sizes, rw):
    L = int(L); at = tuple((index(pts) % L).T)
    U = -fft.irfftn(W_grid(L, aniso, [(F1, 0)])[0], s=(L, L, L)); Ua = Ua+w*U[at]
    wsum += w*np.array([U[tuple((ix % L).T)] @ gw for _, ix, gw in windows])
    g1, g2 = W_grid(L, iso, [(F1, 0), (0, Fz)])
    Ud = Ud-w*fft.irfftn(g1, s=(L, L, L))[at]; Uu = Uu-w*fft.irfftn(g2, s=(L, L, L))[at]
def limit(U, q, power):
    s = 5+4*list(rays).index(q); R = a*np.linalg.norm(pts[s:s+4], axis=1)
    return np.polyfit((10*a/R)**2, U[s:s+4]*R**power, 3)[-1]
# tolerances cover the L^-7 cell term and the truncated series in 1/R^2
La = {q: limit(Ua, q, 3) for q in rays}
for q in rays: assert abs(La[q]-Aa[q]) < 5e-3*big and abs(limit(Ud, q, 3)) < 1e-3*big
assert La['100'] < 0 < La['111']
f5 = lambda n: W2(n, iso, F1); A5s = {q: A5(f5, rays[q][0]) for q in rays}
for q in rays: assert abs(limit(Ud, q, 5)-A5s[q]) < 1e-2*max(abs(x) for x in A5s.values())
Kz = {q: Pz[2, 2]**2*kelvin(*unit(rays[q][0])) for q in rays}; bz = max(abs(x) for x in Kz.values())
for q in rays:
    assert abs(limit(Uu, q, 3)-Kz[q]) < 5e-3*bz
    assert abs(A_ring(lambda n: W0(n, Ci, Pz), rays[q][0])-Kz[q]) < 1e-4*bz
wpred = []
for sig, _, _ in windows:
    kk = ns/(sig*a); n = unit(kk)
    wpred.append(-ws @ (W0(n, C, P)+3*(kk**2).sum(1)*W2(n, aniso, F1)))
assert np.allclose(wsum, wpred, atol=3e-4) and abs(wsum[0]-wsum[1]) > 1.5e-3

Q = -Ua[0]; kB = constants.k/constants.e; names = ('100', '110', '111')
print(f"a = {a:.1f} A, v = {v:.1f} A^3, F1 = {F1} eV/A, Fz = {Fz} eV/A")
print("anisotropic f1, f2, g = %.2f %.2f %.2f eV/A^2" % aniso)
print(f"c11, c12, c44 = {c11:.3f} {c12:.3f} {c44:.3f} eV/A^3")
print(f"Delta = {Delta:.3f} eV/A^3, xi = {xi:.3f}")
print(f"p = {p:.4f} eV, eta = {eta:.5f}")
print(f"P:S:P/v = {1e3*PSP(C, P)/v:.2f} meV, Q = {1e3*Q:.2f} meV, -Q/2 = {-500*Q:.2f} meV")
print(f"216-site cell, {int(occ.sum())} solutes: relaxed E = {E_rand:.5f} eV, strain = {eps[0]:.5f}")
print(f"V(k=0, free surface) = {1e3*(Q-PSP(C, P)/v):.2f} meV")
for q, x, b, y in zip(names, W0s, Bs, W2(sym, aniso, F1)):
    print(f"[{q}] W0 = {1e3*x:.2f} meV, V(k->0) = {1e3*(Q-x):.2f} meV, vB = {1e3*v*b:.2f} meV, W2 = {y:.4f} eV A^2")
print(f"angular mean of W0 = {1e3*ws @ fa(ns):.2f} meV")
print(f"Y100 = {Y100:.4f}, Y111 = {Y111:.4f} eV/A^3")
print(f"relaxed [111] wave, k = {kw:.4f} 1/A: V(k)-V(0) = {1e3*jump:.2f} meV")
print(f"kB = {kB:.6e} eV/K")
for q, b in zip(names, Bs): print(f"spinodal depression at c = 0.5, [{q}]: {0.25*v*b/kB:.1f} K")
for s, x, y in zip(shells[1:], Ua[1:5], Ud[1:5]):
    lead = A_ring(fa, s)/(a*np.linalg.norm(s))**3
    print(f"R/a = {s}: V = {1e3*x:.3f}, A/R^3 = {1e3*lead:.3f}, isotropic V = {1e3*y:.3f} meV")
for q in ('100', '110', '111', '211'):
    print(f"A[{q}]: ring {Aa[q]:.4f}, lattice {La[q]:.4f}, weak form {weak(rays[q][0], Delta, c11):.4f} eV A^3")
for j, x in zip(rays['100'][1], Ua[5:9]):
    print(f"[100] R = {j*a:.0f} A: R^3 V = {x*(j*a)**3:.4f} eV A^3")
print(f"angular mean of A = {meanA:.1e} eV A^3")
for (sig, _, _), x, y in zip(windows, wsum, wpred):
    print(f"window sigma/a = {sig.tolist()}: lattice {1e3*x:.2f}, formula {1e3*y:.2f} meV")
print(f"isotropic: f2 = {iso[1]:.2f} eV/A^2, c11, c12, c44 = {i11:.3f} {i12:.3f} {i44:.3f} eV/A^3")
print(f"isotropic dilatation: W0 = {1e3*p*p/(v*i11):.2f} meV in every direction")
for q in ('100', '110', '111', '211'):
    print(f"iso [{q}]: R^3 V -> {limit(Ud, q, 3):.1e} eV A^3; R^5 V -> {limit(Ud, q, 5):.3f}, A5 = {A5s[q]:.3f} eV A^5")
print(f"uniaxial dipole Pzz = {Pz[2, 2]:.2f} eV in the isotropic lattice")
for q in ('001', '101', '100'):
    print(f"uniaxial A[{q}]: Kelvin {Kz[q]:.4f}, lattice {limit(Uu, q, 3):.4f} eV A^3")
print("verified")
```

Output:

```
a = 4.0 A, v = 16.0 A^3, F1 = 0.2 eV/A, Fz = 0.3 eV/A
anisotropic f1, f2, g = 2.00 0.10 0.03 eV/A^2
c11, c12, c44 = 1.340 0.740 0.500 eV/A^3
Delta = -0.400 eV/A^3, xi = -0.800
p = 2.2627 eV, eta = 0.05015
P:S:P/v = 340.43 meV, Q = 51.27 meV, -Q/2 = -25.64 meV
216-site cell, 75 solutes: relaxed E = -5.80356 eV, strain = 0.01741
V(k=0, free surface) = -289.15 meV
[100] W0 = 238.81 meV, V(k->0) = -187.53 meV, vB = 101.62 meV, W2 = -0.1782 eV A^2
[110] W0 = 207.79 meV, V(k->0) = -156.52 meV, vB = 132.63 meV, W2 = -0.1923 eV A^2
[111] W0 = 199.17 meV, V(k->0) = -147.90 meV, vB = 141.26 meV, W2 = -0.2259 eV A^2
angular mean of W0 = 216.12 meV
Y100 = 1.2627, Y111 = 1.7552 eV/A^3
relaxed [111] wave, k = 0.0567 1/A: V(k)-V(0) = 141.98 meV
kB = 8.617333e-05 eV/K
spinodal depression at c = 0.5, [100]: 294.8 K
spinodal depression at c = 0.5, [110]: 384.8 K
spinodal depression at c = 0.5, [111]: 409.8 K
R/a = (0.5, 0.5, 0): V = -13.685, A/R^3 = 4.276, isotropic V = -11.644 meV
R/a = (1, 0, 0): V = -3.780, A/R^3 = -2.779, isotropic V = -3.279 meV
R/a = (1, 0.5, 0.5): V = 0.640, A/R^3 = 0.241, isotropic V = 0.651 meV
R/a = (1, 1, 0): V = 1.905, A/R^3 = 0.534, isotropic V = 1.717 meV
A[100]: ring -0.1779, lattice -0.1779, weak form -0.2723 eV A^3
A[110]: ring 0.0968, lattice 0.0969, weak form 0.0681 eV A^3
A[111]: ring 0.1916, lattice 0.1917, weak form 0.1815 eV A^3
A[211]: ring 0.0283, lattice 0.0284, weak form 0.0681 eV A^3
[100] R = 24 A: R^3 V = -0.1781 eV A^3
[100] R = 32 A: R^3 V = -0.1780 eV A^3
[100] R = 40 A: R^3 V = -0.1780 eV A^3
[100] R = 48 A: R^3 V = -0.1780 eV A^3
angular mean of A = -7.7e-12 eV A^3
window sigma/a = [3.0, 3.0, 3.0]: lattice -212.10, formula -212.07 meV
window sigma/a = [2.5, 2.5, 7.5]: lattice -215.86, formula -215.83 meV
isotropic: f2 = 0.50 eV/A^2, c11, c12, c44 = 1.740 0.740 0.500 eV/A^3
isotropic dilatation: W0 = 183.91 meV in every direction
iso [100]: R^3 V -> -7.2e-06 eV A^3; R^5 V -> -10.698, A5 = -10.699 eV A^5
iso [110]: R^3 V -> -3.3e-05 eV A^3; R^5 V -> 6.081, A5 = 6.081 eV A^5
iso [111]: R^3 V -> -1.1e-06 eV A^3; R^5 V -> 1.077, A5 = 1.077 eV A^5
iso [211]: R^3 V -> -4.4e-06 eV A^3; R^5 V -> 0.782, A5 = 0.782 eV A^5
uniaxial dipole Pzz = 2.40 eV in the isotropic lattice
uniaxial A[001]: Kelvin 1.8335, lattice 1.8337 eV A^3
uniaxial A[101]: Kelvin -0.2766, lattice -0.2767 eV A^3
uniaxial A[100]: Kelvin 0.0632, lattice 0.0633 eV A^3
verified
```
